# Electron Counting Does Not Select the Ground-State Surface Reconstruction

Before computing a surface phase diagram for GaN(0001) under gallium-rich growth, one must decide which structures to include. Suppose that every candidate failing the electron counting rule is discarded to save time. The remaining candidates will still produce a tidy diagram with a lowest line at each chemical potential. If a metallic gallium layer has a lower surface free energy, that diagram is wrong, and nothing in it reveals the omission.

The rule asks whether the available electrons exactly fill the surface bonds and the anion lone pairs, leaving the cation dangling bonds empty. This is a question about occupation. The surface free energy also depends on bond strengths, repulsions, band formation and the reservoir that supplies the atoms. A model in which all of these can be followed shows how a structure that passes the count loses to one that fails it.

## What the count says for GaN(0001)

In tetrahedral GaN, a Ga atom contributes three valence electrons to four bonds, or $3/4$ per bond, and N contributes $5/4$. A surface Ga atom with three intact bonds has used $9/4$ electrons, so its dangling bond retains

$$3-\frac94=\frac34 .$$

A $2\times2$ cell has four such atoms and therefore three electrons to place. Consider an adatom bonded to three of the four surface Ga atoms.

- An N adatom brings five electrons, making eight. Three bonds take six and the N lone pair takes two. The surplus is zero.
- A Ga adatom brings three electrons, making six. Three bonds take all of them. The surplus is again zero.

Both structures pass, and this already rules out the inference from passing to lowest energy. The two structures contain different numbers of Ga and N atoms, so their surface free energies vary differently with the gallium chemical potential. They can be equal at one value of it at most. Everywhere else, at least one structure that passes is not the ground state.

Now cover the surface with one Ga atom per surface atom. The $1\times1$ cell holds $3/4+3=15/4$ electrons. For a Ga bilayer with seven added atoms per $\sqrt3\times\sqrt3$ cell, which contains three surface atoms, the number is

$$3\cdot\frac34+7\cdot3=\frac{93}{4}.$$

For independent electrons without magnetism, each completely filled band holds two electrons per cell. A filling with a gap above it therefore needs an even integer. Neither $15/4$ nor $93/4$ is one, so with these periodicities a band is partly filled and the layer is metallic. A larger cell may contain an even number, and a distortion or magnetic order could then open a gap. The count excludes a gap for the stated periodicity and approximation; it does not give an energy.

## A model with a counting structure and a metal

Take a triangular lattice of surface cations with four sites per $2\times2$ cell. As on GaN(0001), each dangling bond supplies $3/4$ electron. Place $n$ metal atoms directly above $n$ of the sites. Each has an inert $s$ pair, left out of the energy, and one active orbital with one electron. This simplified adatom is not the threefold-bonded Ga adatom counted above, and its energies are not predictions for GaN.

Set the dangling-bond level and the active level to zero. The vertical coupling is $V$, and neighbouring metal atoms are coupled by $-t$, with $V,t>0$. The electrons are independent and spin-degenerate, the geometry is fixed, and the temperature is zero.

There are $3+n$ electrons per cell. The $n$ vertical bonds have room for $2n$. The count is satisfied when

$$3+n=2n\quad\Longrightarrow\quad n=3 .$$

At $n=4$ there are seven electrons for eight bonding places, so the full monolayer fails.

### Isolated bonds

First let $t=0$. One dangling bond and the metal orbital above it have the Hamiltonian

$$h=\begin{pmatrix}0&V\\V&0\end{pmatrix},$$

whose eigenvalues are $-V$ and $+V$. To see what the count controls, let each dangling bond supply $q\le1$ electrons, so that $4q+n$ are present.

If $n\le4q$, then $4q+n\ge2n$. The bonds are full, and the surplus sits in uncovered dangling bonds at zero energy. If $n\ge4q$, all $4q+n$ electrons fit at the level $-V$. Hence

$$E_n^{\rm el}=
\begin{cases}
-2Vn, & n\le4q,\\
-V(4q+n), & n\ge4q .
\end{cases}$$

The two expressions agree at $n=4q$. The energy per added atom changes there from $-2V$ to $-V$. Counting thus locates a kink in the energy, but the slope beyond the kink is still negative. For $q=3/4$ and $V=2$ eV, the first three atoms each lower the electronic energy by 4 eV, and the fourth lowers it by 2 eV. The fourth atom brings one electron and a new bonding orbital. It binds even though the orbitals can no longer all be full.

### Lateral hopping

For $t>0$, let $T$ be the matrix of lateral hopping among the metal atoms at a given wavevector. An eigenvector of $T$ with eigenvalue $\varepsilon$ couples to the same combination of the dangling bonds underneath. Each such pair gives

$$h(\varepsilon)=\begin{pmatrix}0&V\\V&\varepsilon\end{pmatrix}.$$

Setting the determinant of $h-\lambda$ to zero,

$$(-\lambda)(\varepsilon-\lambda)-V^2
=\lambda^2-\varepsilon\lambda-V^2=0,$$

$$\lambda_\pm=\frac{\varepsilon}{2}\pm
\sqrt{\frac{\varepsilon^2}{4}+V^2}.$$

Since $\lambda_+\lambda_-=-V^2$, one level is positive and the other negative. The lower level rises with $\varepsilon$, because

$$\frac{d\lambda_-}{d\varepsilon}
=\frac12\left(1-\frac{\varepsilon/2}{\sqrt{\varepsilon^2/4+V^2}}\right)>0 .$$

At $n=3$, the six electrons fill the three lower bands. The next level is the uncovered dangling bond at zero. The gap therefore requires the largest eigenvalue of $T$.

The three metal atoms per cell form a kagome lattice: each belongs to two triangles, and two neighbours share one triangle. Let $B$ be the matrix whose rows are triangles and whose columns are atoms, with the appropriate Bloch phases. Then $B^\dagger B$ has 2 on its diagonal and the neighbour matrix $A$ off it, so

$$A=B^\dagger B-2,\qquad T=-tA=2t-tB^\dagger B\le2t .$$

There are two triangles and three atoms per cell. Thus $B$ has a null vector at every wavevector, and the bound $2t$ is reached. Inserting $\varepsilon=2t$ in $\lambda_-$ gives the top of the filled bands, $t-\sqrt{t^2+V^2}$, and hence

$$E_{\rm gap}=0-\left(t-\sqrt{t^2+V^2}\right)
=\sqrt{V^2+t^2}-t .$$

With $V=2$ eV and $t=0.5$ eV this is $\sqrt{4.25}-0.5=1.56$ eV, in agreement with diagonalization of the full cell.

At $n=4$ the lattice is triangular. With $k_1,k_2$ the phases along two primitive vectors,

$$\varepsilon(\mathbf k)=-2t[\cos k_1+\cos k_2+\cos(k_1-k_2)].$$

The lower band holds two electrons per $1\times1$ cell but receives $7/4$. It is continuous and not flat, so the Fermi energy lies inside it. The calculation puts the Fermi energy at $-1.49$ eV, with about 12 states per eV per $2\times2$ cell averaged over a 0.2 eV interval around it. The $n=3$ structure has none in the corresponding interval at mid-gap.

## Repulsion and the reservoir

Each vertical bond also costs a repulsion $\phi_b$, and each neighbouring metal pair costs $\phi_m$. If $p_n$ is the number of pairs per $2\times2$ cell,

$$E_n=E_n^{\rm el}+n\phi_b+p_n\phi_m .$$

In the monolayer each of four atoms has six neighbours. Each pair is shared by two atoms, so $p_4=4\cdot6/2=12$. In the kagome arrangement $p_3=3\cdot4/2=6$.

Take $\phi_b=1$ eV and $\phi_m=0.05$ eV. The calculated electronic energies are $-12.365$ and $-15.274$ eV per cell, and therefore

$$E_3=-12.365+3(1)+6(0.05)=-9.065\ {\rm eV},$$

$$E_4=-15.274+4(1)+12(0.05)=-10.674\ {\rm eV}.$$

These energies cannot be compared directly, because the cells contain different numbers of metal atoms. If atoms come from a reservoir with chemical potential $\mu$, the surface free energy per cell relative to the bare surface is

$$\Gamma_n(\mu)=E_n-n\mu .$$

The zero of $\mu$ is a free metal atom. Equality of $\Gamma_3$ and $\Gamma_4$ gives

$$E_3-3\mu^*=E_4-4\mu^*
\quad\Longrightarrow\quad \mu^*=E_4-E_3=-1.61\ {\rm eV}.$$

Above $\mu^*$ the metal is lower. This matters only if $\mu^*$ lies below the energy per atom of the condensed metal, $\mu_{\rm bulk}$. At higher $\mu$, bulk metal would form.

The reservoir must follow from the same interactions; otherwise a weakly bound reservoir could be chosen to favour the surface layer. Four half-filled lattices were compared, with the same active orbital, hopping and pair repulsion. The lowest is face-centred cubic, with $\mu_{\rm bulk}=-1.01$ eV. At this limit

$$\Gamma_4-\Gamma_3=E_4-E_3-\mu_{\rm bulk}
=-1.61+1.01=-0.60\ {\rm eV}$$

per $2\times2$ cell. The structure that fails the count is lower.

### A bound on the reservoir

The result does not rest on having tried the right lattice. Consider any infinite lattice of equivalent atoms with one active orbital each, zero on-site energy, and $z$ neighbours coupled by $-t$. At half filling, half of the orbital states are occupied, each by two electrons. Let $s=-1$ for occupied states and $s=+1$ for empty ones, and let angle brackets denote an average over all states. The occupation including spin is $1-s$, so

$$E_{\rm band}=\langle(1-s)\varepsilon\rangle
=\langle\varepsilon\rangle-\langle s\varepsilon\rangle
=-\langle s\varepsilon\rangle .$$

The mean $\langle\varepsilon\rangle$ vanishes because it equals the on-site energy. Since $|s|=1$, the Cauchy–Schwarz inequality gives

$$|E_{\rm band}|\le\langle|\varepsilon|\rangle
\le\sqrt{\langle\varepsilon^2\rangle}=\sqrt z\,t .$$

The last equality holds because the diagonal element of the squared hopping matrix counts $z$ steps to a neighbour and back, each contributing $t^2$. There are $z/2$ pairs per atom, so

$$\mu_{\rm bulk}\ge-\sqrt z\,t+\frac z2\phi_m .$$

The derivative of the right-hand side with respect to $z$ is $-t/(2\sqrt z)+\phi_m/2$. It is negative for $\sqrt z<t/\phi_m=10$. Among lattices with up to 12 neighbours, the lowest bound therefore occurs at $z=12$:

$$-\sqrt{12}(0.5)+6(0.05)=-1.43\ {\rm eV}.$$

This is a bound, not the energy of a lattice. Since $\mu^*=-1.61$ eV lies below it, the metallic monolayer beats the counting structure at the bulk limit of every such reservoir with up to 12 neighbours per atom.

## The stability range of the counting structure

The counting structure is not irrelevant. It becomes lower than the bare surface when $E_3-3\mu<0$, that is, above

$$\mu=\frac{E_3}{3}=\frac{-9.065}{3}=-3.02\ {\rm eV}.$$

It remains the lowest of the five coverages $n=0$ to 4 until $\mu^*=-1.61$ eV, where the monolayer takes over. Coverages 1 and 2 are never lowest in this case. A semiconducting structure at lower metal chemical potential and a metallic one near the metal-rich limit are thus parts of the same phase diagram.

The boundary reflects the kink found at $t=0$. With hopping and repulsion included, the largest change of slope was tested for $q=1/4$, $1/2$ and $3/4$. It falls at $n=1$, 2 and 3, as $n=4q$ requires, with a size between 1.4 and 1.6 eV. At these values of $V$ and $t$ the count therefore identifies a coverage of special stability. Lateral hopping as strong as the vertical coupling, or stronger, can remove it: at $t=V$ the change of slope at $n=4q$ is negative for $q=1/4$ and $1/2$ and only 0.19 eV for $q=3/4$, where it too is negative at $t=1.5V$. The width of its stability range, and whether the allowed chemical potential extends beyond it, are energetic questions.

Against the reservoir found above, the monolayer needs lateral hopping within the layer to win at the chosen repulsion. With isolated bonds the fourth atom would contribute $-2$ eV electronically. Adding one vertical repulsion and six extra pair repulsions gives

$$-2+1+6(0.05)=-0.70\ {\rm eV},$$

which is above $\mu_{\rm bulk}=-1.01$ eV, so against this reservoir the monolayer would lose. With hopping, the electronic step is $-2.91$ eV and the monolayer wins. That lowering includes both changes in the filled states and the freedom to leave the highest states of the lower band empty; the calculation does not separate the two. The comparison keeps the hopping in the reservoir. If it were removed there too, the metal atoms would only repel one another, the upper limit would be the free atom at $\mu=0$, and the monolayer would again be lower than the counting structure, since $-0.70<0$.

## The same count with the opposite winner

Now raise the vertical repulsion to $\phi_b=2$ eV and change nothing else. The electron numbers, the bands, the gap at $n=3$ and the metallicity at $n=4$ are unaltered, as is the reservoir. But

$$\mu^*=-2.91+2+0.30=-0.61\ {\rm eV}$$

now lies above $\mu_{\rm bulk}$. At the bulk limit,

$$\Gamma_4-\Gamma_3=-0.61+1.01=+0.40\ {\rm eV}$$

per cell. The counting structure wins, and it is the lowest of all five coverages there.

The dividing value follows from $\mu^*=\mu_{\rm bulk}$. The fourth atom adds one vertical bond, so $\phi_b$ enters $\mu^*$ once:

$$\phi_c=\mu_{\rm bulk}-\left(E_4-E_3\right)_{\phi_b=0}
=-1.01-(-2.61)=1.60\ {\rm eV}.$$

Below $\phi_c$ the metal is lower than the counting structure at the bulk limit; above $\phi_c$ the order of these two is reversed. At a still larger repulsion the bare surface is lower than both. No function of the electron count alone can reproduce both outcomes, because its input is the same in both.

## The correct general statement

**Statement.** Let structures $A$ and $B$ have the same surface area and exchange one species with a reservoir. Let $B$ contain $\Delta N>0$ more atoms of that species, and let $F_A$ and $F_B$ be their free energies with all other reservoir terms included and held fixed. Then $B$ has the lower surface free energy if and only if

$$\mu>\mu^*=\frac{F_B-F_A}{\Delta N}.$$

If the allowed range is $\mu_{\min}\le\mu\le\mu_{\max}$, there is an allowed value at which $B$ is lower if and only if $\mu^*<\mu_{\max}$. Passing or failing the electron count does not by itself decide this inequality.

**Proof.** The difference of the surface free energies, multiplied by the common area, is

$$D(\mu)=F_B-F_A-\mu\,\Delta N .$$

Because $\Delta N>0$, the condition $D<0$ is equivalent to $\mu>\mu^*$. As $D$ decreases with $\mu$, its smallest allowed value occurs at $\mu_{\max}$. A negative value therefore exists in the range exactly when $D(\mu_{\max})<0$, which is $\mu^*<\mu_{\max}$. The two values of $\phi_b$ above give identical counts and opposite signs of $D(\mu_{\max})$, which proves the last sentence. $\square$

If $\Delta N=0$, the chemical potential cancels and the sign of $F_B-F_A$ decides. If $\mu^*<\mu_{\min}$, structure $B$ is lower throughout the allowed range. The statement compares two structures; a ground state must win against every competitor.

For GaN there are two species. Let a slab have free energy $F$ and contain $N_{\rm Ga}$ and $N_{\rm N}$ atoms. Apart from the contribution of an identical lower face, its surface free energy is

$$\gamma=\frac{F-N_{\rm Ga}\mu_{\rm Ga}-N_{\rm N}\mu_{\rm N}}{\mathcal A},$$

where $\mathcal A$ is the area. Equilibrium with bulk GaN requires $\mu_{\rm Ga}+\mu_{\rm N}=\mu_{\rm GaN}$. Eliminating $\mu_{\rm N}$,

$$\gamma=\frac{F-N_{\rm N}\mu_{\rm GaN}
-(N_{\rm Ga}-N_{\rm N})\mu_{\rm Ga}}{\mathcal A}.$$

The slope is set by the excess of Ga over N. A gallium bilayer has a larger excess than a single adatom per $2\times2$ cell, so raising $\mu_{\rm Ga}$ favours it. The upper limit is the chemical potential of condensed gallium.

## What this means for a GaN calculation

The candidate set for gallium-rich conditions must include metallic adlayers. First-principles studies of GaN(0001) do find a metallic gallium bilayer favoured near the gallium-rich limit. That finding rests on their total energies; the model here shows why the counting rule cannot exclude it.

Metallic candidates also need Brillouin-zone sampling converged for a partly filled band. A mesh adequate for the semiconducting structures may not be adequate for them, and the error would enter $\mu^*$ directly.

The model leaves out the electrostatic energy of charge transfer, relaxation, magnetism, vibrations and electron correlation. It examines coverages up to one monolayer in a $2\times2$ cell, so the winning monolayer is not shown to be stable against thicker films or larger cells. The restriction also affects the counting structure. Covering three of every four atomic rows gives the same coverage of $3/4$, a gap, and an energy about 0.005 eV per $2\times2$ area below the kagome arrangement; wider stripes gain about 0.015 eV. The kagome arrangement is therefore lowest only among $2\times2$ cells. In the limit of large islands, with charge transfer still free of electrostatic cost, the change from coverage $3/4$ to the full monolayer is spread over $\mu$ from about $-1.64$ to $-1.55$ eV, which remains below the bound of $-1.43$ eV. These omissions limit what can be said about the final ground state. They do not restore the inference from a satisfied count to the lowest free energy, since one valid counter-example is enough to refute it. The energies for all coverages and both repulsions are in the numerical output.

## Computed results

```
GaN(0001) electron counts
left per surface Ga: 3/4 electron
2x2 N adatom: available 8, surplus 0
2x2 Ga adatom: available 6, surplus 0
Ga monolayer, per 1x1 cell: 15/4 electrons
Ga bilayer, per root3 x root3 cell: 93/4 electrons
Model inputs
V = 2.00 eV, t = 0.50 eV, phi_m = 0.05 eV
phi_b = 1.00 eV (weak), 2.00 eV (strong)
Electronic energy steps at t = 0, atoms 1 to 4 (eV)
  -4.000  -4.000  -4.000  -2.000
Electronic energy steps with hopping, atoms 1 to 4 (eV)
  -4.000  -4.124  -4.242  -2.908
Per 2x2 cell: n, metal pairs, E electronic, E weak, E strong (eV)
  0   0     0.000     0.000     0.000
  1   0    -4.000    -3.000    -2.000
  2   2    -8.124    -6.024    -4.024
  3   6   -12.365    -9.065    -6.065
  4  12   -15.274   -10.674    -6.674
gap at n = 3: 1.562 eV
Fermi energy at n = 4: -1.486 eV
states at Fermi energy, n = 3: 0.00 per eV per 2x2 cell
states at Fermi energy, n = 4: 11.75 per eV per 2x2 cell
Kink for weak repulsion: q, position n, size (eV)
  0.25  1  1.577
  0.50  2  1.543
  0.75  3  1.434
Reservoir energy per atom (eV)
  sheet: -0.838
  sc: -0.852
  bcc: -0.830
  fcc: -1.008
mu_bulk = -1.008 eV, from fcc
lower bound on mu_bulk, up to 12 neighbours: -1.432 eV
weak repulsion: n = 3 becomes stable at mu = -3.022 eV
weak repulsion: mu* = -1.608 eV
strong repulsion: mu* = -0.608 eV
critical phi_b = 1.600 eV
Surface free energy at mu_bulk: n, weak, strong (eV per 2x2 cell)
  0     0.000     0.000
  1    -1.992    -0.992
  2    -4.007    -2.007
  3    -6.040    -3.040
  4    -6.640    -2.640
n = 4 minus n = 3, weak: -0.600 eV
n = 4 minus n = 3, strong: 0.400 eV
```
